# Effect of a wrong ionisation limit on computed sodium quantum defects: verification in Python

```python
# Rydberg-Ritz analysis of computed sodium ns levels (atomic units inside, eV/angstrom printed).
# Levels: frozen-core Hartree-Fock on Na+ plus V_pol=-alpha(1-exp(-(r/rc)^6))/(2r^4), infinite mass.
# W_n=E_n-E_3s, I=-E_3s, T_n=I-W_n, nu=sqrt(Ry/T), delta=n-nu, x=1/nu^2.
# Claims: delta=d0+d2*x+..., pi*d0 is the zero-energy phase shift relative to Coulomb;
# a limit I+eps gives delta'-delta=eps nu^3/(2Ry)-(3/8)(eps/Ry)^2 nu^5+..., a minimum at
# x*=(3 eps/(4 Ry d2))^(2/5) for eps>0, and the x^(-3/2) term lets one recover I.
import numpy as np, mpmath as mp
from numpy.polynomial.legendre import Legendre
from scipy.linalg import eigh
from scipy.special import j1, y1
from scipy.integrate import quad
from scipy import constants as sc
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True
pc = sc.physical_constants
RY = pc['Rydberg constant times hc in eV'][0]; HA = 2*RY; A0 = pc['Bohr radius'][0]*1e10

# Coulomb phase integral with Langer term, by quadrature
for v in (1.65, 7.3):
    s = v*np.sqrt(v*v-0.25)
    ph = quad(lambda t: np.sqrt(max(-1/v**2+2/t-0.25/t**2, 0)), v*v-s, v*v+s, limit=400)[0]
    assert abs(ph-np.pi*(v-0.5)) < 1e-5

# Na+ in a Gaussian basis: energy and finite-field polarisability
bas = [[0, [0.05*2.2**k, 1.]] for k in range(22)]+[[1, [0.05*2.2**k, 1.]] for k in range(14)] \
    + [[2, [0.08*2.4**k, 1.]] for k in range(7)]
mol = gto.M(atom='Na 0 0 0', basis={'Na': bas}, charge=1, verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-11; mf.conv_tol_grad = 1e-6
e_gauss = mf.kernel(); dm0 = mf.make_rdm1(); h0 = mf.get_hcore(); zint = mol.intor('int1e_r')[2]
field = 0.01
mf.get_hcore = lambda *a: h0+field*zint
e_field = mf.kernel(dm0)
alpha = -2*(e_field-e_gauss)/field**2
assert abs(-np.sum(mf.make_rdm1()*zint)/field/alpha-1) < 2e-3   # dipole route vs energy route

# finite-element Gauss-Lobatto radial grid
N = 16; P = Legendre.basis(N-1); xi = np.sort(P.deriv().roots().real)
xi = xi-P.deriv()(xi)/P.deriv(2)(xi); xi = np.r_[-1., xi, 1.]; Pv = P(xi); wi = 2/(N*(N-1)*Pv**2)
D = np.outer(Pv, 1/Pv)/(xi[:, None]-xi[None, :]+np.eye(N)); np.fill_diagonal(D, 0)
D[0, 0] = -N*(N-1)/4; D[-1, -1] = N*(N-1)/4
edges = [0, .12, .3, .6, 1., 1.4, 1.9, 2.6, 3.6, 5., 7., 10.]
while edges[-1] < 1300: edges.append(edges[-1]+3*np.sqrt(edges[-1]))
M = (len(edges)-1)*(N-1)+1; r = np.zeros(M); w = np.zeros(M); S = np.zeros((M, M))
for e in range(len(edges)-1):
    h = edges[e+1]-edges[e]; sl = slice(e*(N-1), e*(N-1)+N)
    r[sl] = edges[e]+h*(xi+1)/2; w[sl] += wi*h/2; S[sl, sl] += (D.T*wi)@D*2/h
r, w, S = r[1:-1], w[1:-1], S[1:-1, 1:-1]; sw = np.sqrt(w); T2 = S/np.outer(sw, sw); M -= 2
node = lambda a: next(e for e, b in enumerate(edges) if b >= a)*(N-1)-1
def multipole(k):   # grid form of r<^k/r>^(k+1) from the radial Poisson equation
    A = T2+np.diag(k*(k+1)/r**2); d = 1/np.sqrt(np.diag(A)); dd = np.outer(d, d)
    return (2*k+1)*np.linalg.inv(A*dd)*dd/np.outer(r*sw, r*sw)+np.outer(r, r)**k/edges[-1]**(2*k+1)
V0, V1, V2 = multipole(0), multipole(1), multipole(2)
ns = np.arange(1, 21)
def levels(H):      # lowest 20 s levels, Rayleigh quotient removes round-off of order eps*|H|
    c = eigh(H, subset_by_index=[0, 19])[1]
    return np.einsum('ia,ia->a', c, H@c), c
eh = levels(T2/2-np.diag(1/r))[0]
assert np.max(abs(ns-1/np.sqrt(-2*eh))) < 1e-6   # hydrogen has zero defect

# radial Hartree-Fock for Na+ 1s2 2s2 2p6
hs = T2/2-np.diag(11/r); hp = hs+np.diag(1/r**2); m = node(30.)
def fock(Ds, Dp):
    J = V0@(2*np.diag(Ds)+6*np.diag(Dp))
    return hs+np.diag(J)-V0*Ds-V1*Dp, hp+np.diag(J)-V1*Ds/3-(V0+0.4*V2)*Dp, J
def dens(F, k):
    c = np.zeros((M, k)); c[:m] = eigh(F[:m, :m], subset_by_index=[0, k-1])[1]; return c@c.T
g = np.diag(10*(1-np.exp(-2.5*r))/r); Ds, Dp = dens(hs+g, 2), dens(hp+g, 1)
for it in range(200):
    Fs, Fp, J = fock(Ds, Dp); a, b = dens(Fs, 2), dens(Fp, 1)
    err = max(abs(a-Ds).max(), abs(b-Dp).max())
    if err < 1e-8: break
    Ds, Dp = (a+Ds)/2, (b+Dp)/2
assert err < 1e-8
Ds, Dp = a, b; Fs, Fp, J = fock(Ds, Dp)
e_grid = np.sum(Ds*(hs+Fs))+3*np.sum(Dp*(hp+Fp))
assert -1e-6 < e_gauss-e_grid < 1e-3
assert np.max(abs(r*J-10)[r > 30]) < 1e-7        # pure -1/r outside the core
Q = np.eye(M)-Ds
vpol = lambda rc: (Q*(-alpha*(-np.expm1(-(r*A0/rc)**6))/(2*r**4)))@Q
mp.mp.dps = 20
def phase_defect(H, k):   # fractional part of (phase shift)/pi at energy k^2/2
    b = node(200.); c = np.r_[np.linalg.solve(H[:b, :b]-k*k/2*np.eye(b), -H[:b, b]), 1.]
    i = [b-6, b]; u = c[i]/sw[i]
    if k == 0: f, gg = j1(np.sqrt(8*r[i])), -y1(np.sqrt(8*r[i])); u = u/np.sqrt(r[i])
    else:
        f = [float(mp.re(mp.coulombf(0, -1/k, k*t))) for t in r[i]]
        gg = [float(mp.re(mp.coulombg(0, -1/k, k*t))) for t in r[i]]
    return (np.arctan((u[1]*f[0]-u[0]*f[1])/(u[0]*gg[1]-u[1]*gg[0]))/np.pi) % 1

rc = 0.75; H = Fs+vpol(rc); E, C = levels(H)
n = ns[2:]; W = (E[2:]-E[2])*HA; I = -E[2]*HA
def defects(limit, ry=RY):
    T = limit-W; return n-np.sqrt(ry/T), T/ry
dl, x = defects(I); nu = n-dl; sel = n >= 6
def line(xx, yy):
    p = np.polyfit(xx, yy, 1); return p[1], p[0], np.sqrt(np.mean((np.polyval(p, xx)-yy)**2))
d0, d2, rms = line(x[sel], dl[sel])
cub = np.polyfit(x[n >= 5], dl[n >= 5], 3); whole = np.floor(dl[-1])
thr, cont = whole+phase_defect(H, 0), whole+phase_defect(H, 0.1)
assert abs(cub[3]-thr) < 3e-6 and abs(d0-thr) < 1e-4 and abs(np.polyval(cub, -0.01)-cont) < 5e-6
assert d2 > 0 and np.all(np.diff(dl) < 0) and rms < 3e-5
ip = np.argmin(abs(r-0.5)); amp = nu**3*C[ip, 2:]**2/w[ip]
assert abs(amp[n == 10][0]/amp[n == 20][0]-1) < 0.02   # core amplitude scales as nu^(-3/2)
m0 = d0
for _ in range(30): m0, m2, _r = line(1/(n[sel]-m0)**2, dl[sel])
assert abs(m0-d0) < 2e-5
i8, i16 = 8-3, 16-3; t2 = (dl[i8]-dl[i16])/(x[i8]-x[i16]); t0 = dl[i16]-t2*x[i16]
assert abs(t0-thr) < 1e-4
# polarisation raises the defect; first-order rule d(delta)=-nu^3<V>
Eh, Ch = levels(Fs); nh = 1/np.sqrt(-2*Eh); first = -nh[9]**3*(Ch[:, 9]@vpol(rc)@Ch[:, 9])
lam = 0.01; small = nh[9]-1/np.sqrt(-2*levels(Fs+lam*vpol(rc))[0][9])
assert abs(small/(lam*first)-1) < 5e-3
hf0 = line(1/nh[5:]**2, (ns-nh)[5:])[0]; assert hf0 < d0
# wrong limit
eps = 1e-4; out = {}
for e in (eps, -eps):
    dw, xw = defects(I+e); eta = e/RY; s1 = eta*nu**3/2; s2 = -3/8*eta**2*nu**5
    assert np.all(abs(dw-dl-s1-s2) <= 1.1*5/16*abs(eta)**3*nu**7+1e-12)
    assert abs(np.polyfit(np.log(nu), np.log(abs(dw-dl)), 1)[0]-3) < 0.01
    fit = line(xw[sel], dw[sel]); pred = line(x[sel], s1[sel])
    assert abs((fit[0]-d0)/pred[0]-1) < 0.01 and abs((fit[1]-d2)/pred[1]-1) < 0.01 and fit[2] > 50*rms
    lim = I+e; est = []
    for _ in range(4):
        y, xx = defects(lim); A = np.c_[np.ones(sel.sum()), xx[sel], xx[sel]**-1.5]
        cf = np.linalg.lstsq(A, y[sel], rcond=None)[0]; est.append(2*RY*cf[2]); lim -= est[-1]
    assert abs(est[0]/e-1) < 0.01 and abs(lim-I) < 2e-7
    out[e] = (dw, fit, pred, est[0], lim, cf[0], s1, s2)
assert np.all(np.diff(out[-eps][0]) < 0)
mins = []
for e in (1e-4, 1e-5):
    xs = (3*e/(4*RY*d2))**0.4; nstar = xs**-0.5+d0; nmin = n[np.argmin(defects(I+e)[0])]
    assert abs(nmin-nstar) < 1; mins.append((e, xs, nstar, nmin))
rho = sc.m_e/(23*sc.atomic_mass); dr = defects(I, RY*(1+rho))[0]-dl
assert np.max(abs(dr/(-rho*nu/2)-1)) < 1e-4

print(f"Ry = {RY:.8f} eV")
print(f"E(Na+) HF grid = {e_grid*HA:.3f} eV, Gaussian basis = {e_gauss*HA:.3f} eV")
print(f"alpha(Na+) HF = {alpha*A0**3:.4f} A^3, rc = {rc:.2f} A")
print(f"limit I = {I:.8f} eV; limit error eps = {eps*1e3:.1f} meV")
print(" n  W_n/eV      T_n/eV      x        nu        delta    d(+eps)  d(-eps)")
for k in range(len(n)):
    print(f"{n[k]:2d} {W[k]:.8f} {I-W[k]:.8f} {x[k]:.6f} {nu[k]:9.5f} {dl[k]:.5f} "
          f"{out[eps][0][k]:.5f} {out[-eps][0][k]:.5f}")
print(f"line in x, n=6..20: d0 = {d0:.5f}, d2 = {d2:.5f}, rms = {rms:.1e}")
print(f"line in 1/(n-d0)^2: d0 = {m0:.5f}, d2 = {m2:.5f}")
print(f"two points n=8,16: d0 = {t0:.5f}, d2 = {t2:.4f}")
print(f"cubic n=5..20: d0 = {cub[3]:.6f}, d2 = {cub[2]:.5f}, d4 = {cub[1]:.4f}")
print(f"zero-energy phase/pi = {thr:.6f}")
print(f"x=-0.01 (E=+{0.01*RY:.4f} eV): phase/pi = {cont:.6f}, cubic = {np.polyval(cub, -0.01):.6f}")
print(f"nu^3 u^2 at r = {r[ip]*A0:.3f} A: ratio n=10/n=20 = {amp[7]/amp[17]:.4f}")
print(f"HF only: I = {-Eh[2]*HA:.5f} eV, d0 = {hf0:.5f}")
print(f"10s polarisation shift of delta: first order {first:.4f}, full {nh[9]-nu[7]:.4f}")
for q in (0.70, 0.80):
    vq = 1/np.sqrt(-2*levels(Fs+vpol(q))[0])
    print(f"rc = {q:.2f} A: d0 = {line(1/vq[5:]**2, (ns-vq)[5:])[0]:.5f}")
for k in (7, 17):
    print(f"n={n[k]}, +eps: shift {out[eps][0][k]-dl[k]:.6f}, order1 {out[eps][6][k]:.6f}, "
          f"order2 {out[eps][7][k]:.1e}")
for e in (eps, -eps):
    dw, fit, pred, e1, lim, c0 = out[e][:6]
    print(f"eps={e*1e3:+.1f} meV line: d0 = {fit[0]:.5f}, d2 = {fit[1]:.4f}, rms = {fit[2]:.1e}")
    print(f"  predicted d0 = {d0+pred[0]:.5f}, d2 = {d2+pred[1]:.4f}")
    print(f"  3-term: first eps = {e1*1e3:+.5f} meV, final I = {lim:.8f} eV, d0 = {c0:.5f}")
for e, xs, nstar, nmin in mins:
    print(f"eps=+{e*1e3:.2f} meV: x* = {xs:.5f}, n* = {nstar:.2f}, lowest point n = {nmin}")
print(f"limit accuracy for delta_20 to 1e-4: {2*RY*1e-4/nu[-1]**3*1e3:.6f} meV")
print(f"rho = m_e/(23 u) = {rho:.3e}; shift of delta_10 = {dr[7]:.2e}, delta_20 = {dr[17]:.2e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Ry = 13.60569312 eV
E(Na+) HF grid = -4399.454 eV, Gaussian basis = -4399.453 eV
alpha(Na+) HF = 0.1401 A^3, rc = 0.75 A
limit I = 5.12384983 eV; limit error eps = 0.1 meV
 n  W_n/eV      T_n/eV      x        nu        delta    d(+eps)  d(-eps)
 3 0.00000000 5.12384983 0.376596   1.62953 1.37047 1.37049 1.37045
 4 3.17991963 1.94393020 0.142876   2.64557 1.35443 1.35449 1.35436
 5 4.10260995 1.02123988 0.075060   3.65003 1.34997 1.35015 1.34979
 6 4.49512291 0.62872691 0.046211   4.65189 1.34811 1.34848 1.34774
 7 4.69806784 0.42578199 0.031294   5.65284 1.34716 1.34782 1.34650
 8 4.81649895 0.30735088 0.022590   6.65339 1.34661 1.34769 1.34553
 9 4.89159049 0.23225934 0.017071   7.65374 1.34626 1.34791 1.34461
10 4.94217725 0.18167258 0.013353   8.65398 1.34602 1.34841 1.34364
11 4.97786979 0.14598004 0.010729   9.65414 1.34586 1.34916 1.34255
12 5.00398990 0.11985993 0.008810  10.65426 1.34574 1.35018 1.34129
13 5.02367827 0.10017156 0.007362  11.65435 1.34565 1.35146 1.33983
14 5.03888561 0.08496422 0.006245  12.65442 1.34558 1.35302 1.33812
15 5.05087543 0.07297440 0.005364  13.65448 1.34552 1.35487 1.33616
16 5.06049534 0.06335449 0.004656  14.65452 1.34548 1.35703 1.33390
17 5.06833116 0.05551867 0.004081  15.65456 1.34544 1.35952 1.33132
18 5.07479826 0.04905157 0.003605  16.65459 1.34541 1.36236 1.32841
19 5.08019781 0.04365202 0.003208  17.65461 1.34539 1.36558 1.32513
20 5.08475249 0.03909734 0.002874  18.65463 1.34537 1.36918 1.32146
line in x, n=6..20: d0 = 1.34518, d2 = 0.06326, rms = 2.4e-06
line in 1/(n-d0)^2: d0 = 1.34518, d2 = 0.06333
two points n=8,16: d0 = 1.34519, d2 = 0.0630
cubic n=5..20: d0 = 1.345187, d2 = 0.06254, d4 = 0.0169
zero-energy phase/pi = 1.345187
x=-0.01 (E=+0.1361 eV): phase/pi = 1.344563, cubic = 1.344563
nu^3 u^2 at r = 0.262 A: ratio n=10/n=20 = 0.9997
HF only: I = 4.94707 eV, d0 = 1.32185
10s polarisation shift of delta: first order 0.0233, full 0.0235
rc = 0.70 A: d0 = 1.34674
rc = 0.80 A: d0 = 1.34364
n=10, +eps: shift 0.002381, order1 0.002382, order2 -9.8e-07
n=20, +eps: shift 0.023811, order1 0.023857, order2 -4.6e-05
eps=+0.1 meV line: d0 = 1.35863, d2 = -0.3562, rms = 5.3e-03
  predicted d0 = 1.35865, d2 = -0.3568
  3-term: first eps = +0.10024 meV, final I = 5.12384980 eV, d0 = 1.34518
eps=-0.1 meV line: d0 = 1.33170, d2 = 0.4840, rms = 5.3e-03
  predicted d0 = 1.33172, d2 = 0.4833
  3-term: first eps = -0.09976 meV, final I = 5.12384980 eV, d0 = 1.34518
eps=+0.10 meV: x* = 0.02377, n* = 7.83, lowest point n = 8
eps=+0.01 meV: x* = 0.00946, n* = 11.62, lowest point n = 12
limit accuracy for delta_20 to 1e-4: 0.000419 meV
rho = m_e/(23 u) = 2.385e-05; shift of delta_10 = -1.03e-04, delta_20 = -2.22e-04
ALL CHECKS PASSED
```
